# Neutral-donor degeneracy factor of a three-valley donor in 4H-SiC: a program that tests the result

```python
# Result under test: a three-valley donor with a 1s orbital singlet at -E_D
# and an orbital doublet at -E_D + Delta (energies from the band edge) obeys
#   N_neutral / N_ionized = g exp((mu + E_D)/kT),  g = 2 + 4 exp(-Delta/kT),
# if at most one electron is bound and only the 1s manifold is counted.
# mu: chemical potential; T: temperature; w: coupling between two valleys.
# Donor energies are in meV, densities in cm^-3; the lattice test uses
# the nearest-neighbour hopping t as its energy unit.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

K_MEV = const.k / const.e * 1e3


def g_factor(delta, temp):
    return 2 + 4 * np.exp(-delta / (K_MEV * temp))


# ---- Lattice test: a donor well in a band with three M-point minima ----
SIZE = 20


def lattice_levels(central, strain=0.0):
    """Triangular lattice, smooth well plus a one-site central potential."""
    ham = np.zeros((SIZE**2, SIZE**2))
    bonds = [(1, 0, 1 + strain), (0, 1, 1), (-1, 1, 1),
             (1, 1, 0.5), (-1, 2, 0.5), (-2, 1, 0.5)]
    for p, q in itertools.product(range(SIZE), repeat=2):
        i = p * SIZE + q
        for dp, dq, hop in bonds:
            j = ((p + dp) % SIZE) * SIZE + (q + dq) % SIZE
            ham[i, j] += hop
            ham[j, i] += hop
        ham[i, i] += -1.5 * np.exp(-distance_squared(p, q) / 8)
    ham[0, 0] += central
    return np.linalg.eigh(ham)


def distance_squared(p, q):
    return min((p - a)**2 + (q - b)**2 + (p - a) * (q - b)
               for a in (-SIZE, 0, SIZE, 2 * SIZE)
               for b in (-SIZE, 0, SIZE, 2 * SIZE))


# The band without a donor must have its minima at the three M points.
phase = 2 * np.pi * np.arange(SIZE) / SIZE
px, py = np.meshgrid(phase, phase, indexing="ij")
band = (2 * (np.cos(px) + np.cos(py) + np.cos(py - px))
        + np.cos(px + py) + np.cos(2 * py - px) + np.cos(py - 2 * px))
minima = {tuple(x) for x in np.argwhere(band < band.min() + 1e-9)}
half = SIZE // 2
assert minima == {(0, half), (half, 0), (half, half)}

lev, vec = lattice_levels(-0.5)
lattice_delta = lev[1] - lev[0]
assert lattice_delta > 1e-3 and abs(lev[2] - lev[1]) < 1e-9
assert lev[3] - lev[2] > 0.05

# Valley orbitals: project three valley-modulated Gaussians on the triple.
trial = np.zeros((SIZE**2, 3))
for p, q in itertools.product(range(SIZE), repeat=2):
    envelope = np.exp(-distance_squared(p, q) / 5)
    trial[p * SIZE + q] = envelope * np.array(
        [(-1)**q, (-1)**p, (-1)**(p + q)])
left, _, right = np.linalg.svd(vec[:, :3].T @ trial)
rotation = left @ right
valley = rotation.T @ np.diag(lev[:3]) @ rotation
w = valley[0, 1]
assert np.allclose([valley[0, 2], valley[1, 2]], w, atol=1e-8)
assert np.ptp(np.diag(valley)) < 1e-8 and w < 0
assert abs(lattice_delta + 3 * w) < 1e-8

smooth = lattice_levels(0.0)[0]
smooth_spread = smooth[2] - smooth[0]
assert smooth_spread < 0.05 * lattice_delta
repulsive = lattice_levels(0.5)[0]
assert abs(repulsive[1] - repulsive[0]) < 1e-9
assert repulsive[2] - repulsive[1] > 1e-3
strained = lattice_levels(-0.5, strain=0.02)[0]
strain_split = strained[2] - strained[1]
assert strain_split > 1e-3

# ---- Example inputs: rough values for nitrogen in 4H-SiC ----
SITES = {"hex": (60.0, 8.0), "cub": (100.0, 45.0)}   # E_D, Delta in meV
N_SITE, N_ACC = 5e16, 5e15                           # cm^-3
MASSES = np.array([0.58, 0.31, 0.33])                # electron masses
EPS_R = 9.8
SECOND_BAND = 120.0                                  # meV above first
SPIN_ORBIT = 1.0                                     # meV, generous trial


# ---- Statistics: sum over all 64 occupations of six spin-orbitals ----
def mean_electrons(e_d, delta, mu, temp, repulsion):
    orbital = np.array([-e_d] * 2 + [-e_d + delta] * 4)
    total = weighted = 0.0
    for occ in itertools.product((0, 1), repeat=6):
        count = sum(occ)
        energy = np.dot(occ, orbital) + repulsion * count * (count - 1) / 2
        weight = np.exp(-(energy - mu * count) / (K_MEV * temp))
        total += weight
        weighted += count * weight
    return weighted / total


for e_d, delta in SITES.values():
    for temp in (100, 300, 500):
        for mu in (-e_d - 40, -e_d, -e_d + 20):
            ratio = g_factor(delta, temp) * np.exp((mu + e_d)
                                                   / (K_MEV * temp))
            counted = mean_electrons(e_d, delta, mu, temp, 3000.0)
            assert abs(counted - ratio / (1 + ratio)) < 1e-10
E_H, D_H = SITES["hex"]
occ_repelled = mean_electrons(E_H, D_H, -E_H, 300, 3000.0)
occ_free = mean_electrons(E_H, D_H, -E_H, 300, 0.0)
assert occ_free > 1.5 > 1 > occ_repelled

# Limits and the temperature at which g = 4, found from the function g.
assert abs(g_factor(D_H, 2) - 2) < 1e-10
assert abs(g_factor(D_H, 1e7) - 6) < 1e-3
t_four = {}
for name, (_, delta) in SITES.items():
    t_four[name] = brentq(lambda t: g_factor(delta, t) - 4, 5, 5000)
    assert abs(t_four[name] - delta / (K_MEV * np.log(2))) < 1e-6


# ---- Band density and charge neutrality ----
def band_density(temp):
    mass = np.prod(MASSES)**(1 / 3) * const.m_e
    return 6e-6 * (mass * const.k * temp / (2 * np.pi * const.hbar**2))**1.5


# Direct integral over k along the three axes, two spins, three valleys.
direct = 6e-6
for mass in MASSES * const.m_e:
    k_scale = np.sqrt(mass * const.k * 300) / const.hbar
    kinetic = const.hbar**2 / (2 * mass * const.k * 300)
    area = quad(lambda u: np.exp(-kinetic * (u * k_scale)**2), -12, 12)[0]
    direct *= area * k_scale / (2 * np.pi)
assert abs(direct / band_density(300) - 1) < 1e-8


def carriers(temp, fixed_g=None, extra=(0.0, 0.0), lowering=0.0):
    nc, kt = band_density(temp), K_MEV * temp

    def excess(log_n):
        n = np.exp(log_n)
        charge = n + N_ACC
        for (e_d, delta), add in zip(SITES.values(), extra):
            g = g_factor(delta, temp) if fixed_g is None else fixed_g
            charge -= N_SITE / (1 + (g + add) * n / nc
                                * np.exp((e_d - lowering) / kt))
        return charge / N_SITE
    return np.exp(brentq(excess, 0, np.log(2 * N_SITE), xtol=1e-12))


T_COLD = 40
n_cold = carriers(T_COLD)
n_law = (band_density(T_COLD) * np.exp(-E_H / (K_MEV * T_COLD))
         * (N_SITE - N_ACC) / (g_factor(D_H, T_COLD) * N_ACC))
assert abs(n_cold / n_law - 1) < 1e-3

# ---- Sizes of neglected effects ----
mass_mean = np.prod(MASSES)**(1 / 3)
rydberg = const.value("Rydberg constant times hc in eV") * 1e3
rydberg_eff = rydberg * mass_mean / EPS_R**2
radius_nm = const.value("Bohr radius") * 1e9 * EPS_R / mass_mean
spacing_nm = (2 * N_SITE)**(-1 / 3) * 1e7


def shell_two(temp):
    """Plain hydrogenic count: 4 orbitals, 3 valleys, 2 spins."""
    return [24 * np.exp(-(e_d - rydberg_eff / 4) / (K_MEV * temp))
            for e_d, _ in SITES.values()]


def double_ratio(temp, site):
    """Two-electron to neutral ratio: 15 states, binding 0.1 Rydberg."""
    return (15 / g_factor(SITES[site][1], temp) * carriers(temp)
            / band_density(temp)
            * np.exp(0.1 * rydberg_eff / (K_MEV * temp)))


n_300 = carriers(300)
eta = np.log(n_300 / band_density(300))
fermi = 2 / np.sqrt(np.pi) * quad(
    lambda u: 2 * u**2 / (np.exp(u**2 - eta) + 1), 0, 10)[0]
degeneracy_change = fermi / np.exp(eta) - 1
lowering = (const.e / (4 * np.pi * const.epsilon_0 * EPS_R)
            * (2 * N_SITE * 1e6)**(1 / 3) * 1e3)
soc_change = (4 * np.exp(-D_H / (K_MEV * 100))
              * (np.cosh(SPIN_ORBIT / (2 * K_MEV * 100)) - 1))

# ---- Printed results ----
print("Lattice test, energies in hopping t")
print(f" lowest four levels: {np.array2string(lev[:4], precision=5)} t")
print(f" singlet-doublet splitting {lattice_delta:.5f} t")
print(f" valley coupling w {w:.5f} t; -3w {-3 * w:.5f} t")
print(f" spread without central cell {smooth_spread:.2e} t")
print(f" repulsive cell: doublet to singlet "
      f"{repulsive[2] - repulsive[1]:.5f} t")
print(f" doublet split by 2% hopping strain {strain_split:.5f} t")
print("Hexagonal donor, mu = -E_D, 300 K, mean bound electrons")
print(f" with repulsion {occ_repelled:.4f}; without {occ_free:.4f}")
print("Inputs (rough values for N in 4H-SiC)")
for name, (e_d, delta) in SITES.items():
    print(f" {name}: E_D {e_d:.0f} meV, Delta {delta:.0f} meV, "
          f"N {N_SITE:.1e} cm^-3, g = 4 at {t_four[name]:.1f} K")
print(f" acceptors {N_ACC:.1e} cm^-3; permittivity {EPS_R}")
print(f" masses {MASSES} m_e; geometric mean {mass_mean:.3f} m_e")
print("Densities in cm^-3")
for temp in (100, 200, 300, 500):
    print(f" {temp} K: kT {K_MEV * temp:.3f} meV, "
          f"Nc {band_density(temp):.3e}, g_hex {g_factor(D_H, temp):.3f}, "
          f"g_cub {g_factor(SITES['cub'][1], temp):.3f}")
    print(f"   n {carriers(temp):.3e}; with g=2 {carriers(temp, 2):.3e}; "
          f"with g=6 {carriers(temp, 6):.3e}")
print(f"Freeze-out at {T_COLD} K: g_hex {g_factor(D_H, T_COLD):.3f}")
print(f" n full {n_cold:.4e}, limiting law {n_law:.4e} cm^-3")
print(f" n with g=2 {carriers(T_COLD, 2):.4e}, "
      f"g=6 {carriers(T_COLD, 6):.4e} cm^-3")
print("Neglected effects")
print(f" effective Rydberg {rydberg_eff:.1f} meV, radius {radius_nm:.2f} nm, "
      f"donor spacing {spacing_nm:.1f} nm")
for temp in (100, 300, 500):
    add = shell_two(temp)
    print(f" n=2 shell at {temp} K adds to g: hex {add[0]:.3f}, "
          f"cub {add[1]:.3f}; n becomes {carriers(temp, extra=add):.3e} cm^-3")
for temp in (100, 300):
    print(f" two-electron/neutral ratio at {temp} K: "
          f"hex {double_ratio(temp, 'hex'):.4f}, "
          f"cub {double_ratio(temp, 'cub'):.4f}")
print(f" band degeneracy changes n at fixed mu, 300 K: "
      f"{100 * degeneracy_change:.3f} %")
for temp in (300, 500):
    print(f" second band ({SECOND_BAND:.0f} meV up, same mass) adds to Nc, "
          f"{temp} K: {100 * np.exp(-SECOND_BAND / (K_MEV * temp)):.2f} %")
print(f" level-lowering scale {lowering:.2f} meV; n at 300 K becomes "
      f"{carriers(300, lowering=lowering):.3e} cm^-3")
print(f" spin-orbit split {SPIN_ORBIT:.0f} meV changes g_hex at 100 K by "
      f"{soc_change:.5f}")
print("no test failed")
```

Output:

```
Lattice test, energies in hopping t
 lowest four levels: [-3.90804 -3.72738 -3.72738 -3.20883] t
 singlet-doublet splitting 0.18066 t
 valley coupling w -0.06022 t; -3w 0.18066 t
 spread without central cell 6.13e-03 t
 repulsive cell: doublet to singlet 0.10936 t
 doublet split by 2% hopping strain 0.05508 t
Hexagonal donor, mu = -E_D, 300 K, mean bound electrons
 with repulsion 0.8315; without 2.6930
Inputs (rough values for N in 4H-SiC)
 hex: E_D 60 meV, Delta 8 meV, N 5.0e+16 cm^-3, g = 4 at 133.9 K
 cub: E_D 100 meV, Delta 45 meV, N 5.0e+16 cm^-3, g = 4 at 753.4 K
 acceptors 5.0e+15 cm^-3; permittivity 9.8
 masses [0.58 0.31 0.33] m_e; geometric mean 0.390 m_e
Densities in cm^-3
 100 K: kT 8.617 meV, Nc 3.529e+18, g_hex 3.581, g_cub 2.022
   n 4.227e+15; with g=2 6.009e+15; with g=6 2.974e+15
 200 K: kT 17.235 meV, Nc 9.982e+18, g_hex 4.515, g_cub 2.294
   n 3.925e+16; with g=2 4.587e+16; with g=6 3.236e+16
 300 K: kT 25.852 meV, Nc 1.834e+19, g_hex 4.935, g_cub 2.702
   n 7.034e+16; with g=2 7.677e+16; with g=6 6.185e+16
 500 K: kT 43.087 meV, Nc 3.946e+19, g_hex 5.322, g_cub 3.408
   n 8.906e+16; with g=2 9.182e+16; with g=6 8.657e+16
Freeze-out at 40 K: g_hex 2.393
 n full 9.2561e+10, limiting law 9.2562e+10 cm^-3
 n with g=2 1.1074e+11, g=6 3.6913e+10 cm^-3
Neglected effects
 effective Rydberg 55.3 meV, radius 1.33 nm, donor spacing 21.5 nm
 n=2 shell at 100 K adds to g: hex 0.113, cub 0.001; n becomes 4.146e+15 cm^-3
 n=2 shell at 300 K adds to g: hex 4.021, cub 0.856; n becomes 6.422e+16 cm^-3
 n=2 shell at 500 K adds to g: hex 8.216, cub 3.247; n becomes 8.355e+16 cm^-3
 two-electron/neutral ratio at 100 K: hex 0.0095, cub 0.0169
 two-electron/neutral ratio at 300 K: hex 0.0144, cub 0.0264
 band degeneracy changes n at fixed mu, 300 K: -0.135 %
 second band (120 meV up, same mass) adds to Nc, 300 K: 0.96 %
 second band (120 meV up, same mass) adds to Nc, 500 K: 6.17 %
 level-lowering scale 6.82 meV; n at 300 K becomes 7.396e+16 cm^-3
 spin-orbit split 1 meV changes g_hex at 100 K by 0.00266
no test failed
```
